# Floor Etch Flux from Sidewall Diffusion and Desorption in Deep Holes: a numerical check

```python
"""
Result under test: steady etchant flux J consumed at the floor of a deep round
hole fed by gas flight and by a physisorbed, diffusing, desorbing wall layer:
  J/G0 = 1/{1/2 + L/(g+h) + (h/g) l T/(g+h)
            + [(g+h C)/(g+h)]^2 / (f + 2 s l T/a)}
a radius, L depth, G0 flux at the mouth, s adsorption probability on the wall,
lam = sqrt(D tau) surface diffusion length, beta floor reaction probability,
g = 8a/3 gas conductance length, h = 2 s lam^2/a surface conductance length,
f = beta/(1-beta/2), 1/l^2 = 1/lam^2 + 3s/(4a^2), T = tanh(L/l), C = sech(L/l).
Fluxes are in units of G0 and currents are per hole cross-section.
Lengths are in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.sparse import diags, bmat
from scipy.sparse.linalg import spsolve


def closed_form(L, a, s, lam, beta):
    """Return flux, surface share at the floor, exchange length, series terms."""
    g, h, f = 8*a/3, 2*s*lam**2/a, beta/(1 - beta/2)
    ell = lam/np.sqrt(1 + 3*s*lam**2/(4*a**2))
    T = np.tanh(L/ell)
    C = 1/np.cosh(min(L/ell, 700.0))
    collect = f + 2*s*ell*T/a
    terms = np.array([0.5, L/(g + h), h/g*ell*T/(g + h),
                      ((g + h*C)/(g + h))**2/collect])
    flux = 1/terms.sum()
    share = 1 - f*(g + h*C)/((g + h)*collect)
    return flux, share, ell, terms


def local_balance(L, a, s, lam, beta, edge=0.0, loss=0.0, open_rim=False,
                  cells=5000):
    """Finite-volume solution of the coupled gas and surface balances.
    edge: extrapolation length of imperfect uptake at the floor edge;
    loss: wall reaction rate times tau; open_rim: u = G0 held at the rim."""
    dz = L/cells
    g, h, f = 8*a/3, 2*s*lam**2/a, beta/(1 - beta/2)

    def chain(conductance, top, bottom):
        link = conductance/dz
        main = np.full(cells, 2*link)
        main[0] = link + top
        main[-1] = link + bottom
        side = np.full(cells - 1, -link)
        return diags([side, main, side], [-1, 0, 1])

    gas_top = 1/(dz/(2*g) + 0.5)
    gas_floor = 1/(dz/(2*g) + 1/f)
    rim = 2*h/dz if open_rim else 0.0
    surf_floor = h/(dz/2 + edge)
    swap = diags([np.full(cells, 2*s*dz/a)], [0])
    matrix = bmat([[chain(g, gas_top, gas_floor) + swap, -swap],
                   [-swap, chain(h, rim, surf_floor) + (1 + loss)*swap]],
                  format="csc")
    source = np.zeros(2*cells)
    source[0], source[cells] = gas_top, rim
    x = spsolve(matrix, source)
    gas, u = x[:cells], x[cells:]
    gas_part, surf_part = gas_floor*gas[-1], surf_floor*u[-1]
    total = gas_part + surf_part
    m = cells//2
    return dict(flux=total, share=surf_part/total, surf=surf_part,
                floor_gas=gas_part/f, top_u=u[0],
                mid_share=h*(u[m - 1] - u[m])/dz/total)


def disk_exchange(x):
    """Fraction of cosine emission of a disk reaching an equal coaxial disk."""
    return 1/(np.sqrt(1 + x**2/4) + x/2)**2


def free_flight(L, a, s, lam, beta):
    """Free flight between wall rings, floor and mouth; no gas diffusion law."""
    step = min(0.05*a, lam/20) if lam > 0 else 0.05*a
    widths = []
    while sum(widths) < L:
        widths.append(step)
        step = min(1.08*step, 0.2*a)
    widths = np.array(widths[::-1])*L/sum(widths)
    z = np.concatenate([[0.0], np.cumsum(widths)])
    n = len(widths)
    P = disk_exchange(np.abs(z[:, None] - z[None, :])/a)
    area = 2*widths/a
    K = P[1:, :-1] - P[:-1, :-1] - P[1:, 1:] + P[:-1, 1:] + np.diag(area)
    to_top = P[:-1, 0] - P[1:, 0]
    to_floor = P[1:, -1] - P[:-1, -1]
    h = 2*s*lam**2/a
    link = 2*h/(widths[:-1] + widths[1:])
    S = np.diag(area*s)
    i = np.arange(n - 1)
    S[i, i] += link
    S[i + 1, i + 1] += link
    S[i, i + 1] -= link
    S[i + 1, i] -= link
    edge_link = 2*h/widths[-1]
    S[-1, -1] += edge_link
    M = np.zeros((2*n + 1, 2*n + 1))
    M[:n, :n] = np.diag(area) - (1 - s)*K
    M[:n, n:2*n] = -s*K
    M[:n, -1] = -(1 - beta)*to_floor
    M[n:2*n, :n] = -np.diag(area*s)
    M[n:2*n, n:2*n] = S
    M[-1, :n] = -(1 - s)*to_floor
    M[-1, n:2*n] = -s*to_floor
    M[-1, -1] = 1.0
    source = np.zeros(2*n + 1)
    source[:n], source[-1] = to_top, P[0, -1]
    x = np.linalg.solve(M, source)
    emitted = (1 - s)*x[:n] + s*x[n:2*n]
    flux = beta*x[-1] + edge_link*x[2*n - 1]
    escaped = to_top @ emitted + P[0, -1]*(1 - beta)*x[-1]
    assert abs(flux + escaped - 1) < 1e-8
    return flux


# ---- inputs of the example (rough typical values) ----
a, L, s, beta = 50.0, 5000.0, 0.5, 0.05
E_des, E_mig, hop, nu = 0.40, 0.15, 0.30, 1e13      # eV, eV, nm, 1/s
p_mtorr, T_gas = 1.0, 300.0
temps = [210.0, 240.0, 270.0, 300.0]
kB = const.k/const.e                                 # eV/K


def diffusion_length(T, gap=E_des - E_mig):
    return hop/2*np.exp(gap/(2*kB*T))


def residence(T):
    return np.exp(E_des/(kB*T))/nu


# ---- geometry of free flight: area integral against the cap result ----
node, weight = np.polynomial.legendre.leggauss(30)
r, wr = (node + 1)/2, weight/2
psi = 2*np.pi*(np.arange(80) + 0.5)/80
gap_x = 1.3
r1, r2, ps = r[:, None, None], r[None, :, None], psi[None, None, :]
dist2 = gap_x**2 + r1**2 + r2**2 - 2*r1*r2*np.cos(ps)
integrand = gap_x**2/dist2**2*r1*r2*wr[:, None, None]*wr[None, :, None]
phi_num = integrand.sum()*(2*np.pi/80)*2*np.pi/np.pi**2
assert abs(phi_num - disk_exchange(gap_x)) < 1e-6
phi_area = quad(disk_exchange, 0, np.inf)[0]
assert abs(phi_area - 4/3) < 1e-7

# ---- capture law from lattice hops with desorption ----
lam_cold = diffusion_length(temps[0])
ratio = np.exp(-(E_des - E_mig)/(kB*temps[0]))       # desorption/hop rate
sites = int(15*lam_cold/hop)
band = np.zeros((3, sites))
band[0, 1:] = band[2, :-1] = -0.25
band[1] = 0.5 + ratio
rhs = np.zeros(sites)
rhs[0] = 0.25
capture = solve_banded((1, 1), band, rhs)
position = hop*np.arange(1, sites + 1)
near = position < 5*lam_cold
assert np.max(np.abs(capture[near] - np.exp(-position[near]/lam_cold))) < 1e-4

# ---- closed form against the coupled balances ----
cases = [(L, a, s, diffusion_length(T), beta) for T in temps]
cases += [(300.0, 50.0, 0.1, 400.0, 0.3), (1000.0, 30.0, 0.9, 60.0, 1.0)]
worst_local = 0.0
for case in cases:
    exact_form, numeric = closed_form(*case), local_balance(*case)
    worst_local = max(worst_local, abs(exact_form[0]/numeric["flux"] - 1))
    assert abs(exact_form[1] - numeric["share"]) < 3e-3
assert worst_local < 2e-3     # second-order grid error of the numerical side

# ---- limits and causal claims ----
gas_only = 1/(3*L/(8*a) + 1/beta)
assert abs(local_balance(L, a, s, 0.0, beta)["flux"]/gas_only - 1) < 1e-6
lam_equal = 2*a/np.sqrt(3*s)
assert abs(local_balance(L, a, s, lam_equal, beta)["mid_share"] - 0.5) < 1e-3
short = local_balance(1000.0, a, s, 5.0, beta)
assert abs(short["surf"]/short["floor_gas"]/(2*s*5.0/a) - 1) < 0.02
deep = local_balance(2e5, a, s, lam_cold, beta, cells=20000)["flux"]
assert abs(deep*2e5/(8*a/3 + 2*s*lam_cold**2/a) - 1) < 0.01
scan = [local_balance(L, a, s, x, beta)["flux"] for x in (5, 20, 60, 150, 500)]
assert np.all(np.diff(scan) > 0)
naive = beta + 2*s*lam_cold/a*np.tanh(L/lam_cold)
assert naive > 1              # more than the mouth can supply

# ---- closed form against free flight ----
flight = {T: free_flight(L, a, s, diffusion_length(T), beta)
          for T in (210.0, 300.0)}
flight_error = {T: closed_form(L, a, s, diffusion_length(T), beta)[0]/v - 1
                for T, v in flight.items()}
assert max(abs(v) for v in flight_error.values()) < 0.05   # order a/L ends
gas_error = [1/(3*x/8 + 1)/free_flight(x*a, a, s, 0.0, 1.0) - 1
             for x in (20, 100)]
assert abs(gas_error[1]) < abs(gas_error[0]) and abs(gas_error[1]) < 0.05
shallow_error = (closed_form(500.0, a, s, lam_cold, beta)[0]
                 / free_flight(500.0, a, s, lam_cold, beta) - 1)

# ---- worked example ----
pressure = p_mtorr*1e-3*const.torr
mass = 20.006*const.atomic_mass
flux0 = pressure/np.sqrt(2*np.pi*mass*const.k*T_gas)       # 1/(m^2 s)
oxide_density = 2200.0/(60.08e-3)*const.N_A                # SiO2 per m^3
print(f"hole radius {a:.0f} nm, depth {L:.0f} nm")
print(f"adsorption probability {s:.2f}, floor reaction probability {beta:.2f}")
print(f"desorption energy {E_des:.2f} eV, hop barrier {E_mig:.2f} eV")
print(f"hop length {hop:.2f} nm, attempt rate {nu:.1e} 1/s")
print(f"HF pressure {p_mtorr:.1f} mTorr at {T_gas:.0f} K")
print(f"flux at mouth {flux0*1e-4:.3e} 1/(cm2 s)")
print(f"SiO2 formula units {oxide_density*1e-6:.3e} 1/cm3, 4 HF each")
print(f"gas conductance length g {8*a/3:.1f} nm")
print(f"gas-only floor flux / mouth flux {gas_only:.5f}")
rates = {}
for T in temps:
    lam = diffusion_length(T)
    J, share, ell, terms = closed_form(L, a, s, lam, beta)
    rates[T] = J*flux0/(4*oxide_density)*1e9               # nm/s
    print(f"T {T:.0f} K: tau {residence(T):.3e} s, lambda {lam:.2f} nm, "
          f"h {2*s*lam**2/a:.2f} nm, l {ell:.2f} nm")
    print("  series terms mouth, trunk, exchange, floor: "
          + ", ".join(f"{t:.4f}" for t in terms) + f"; sum {terms.sum():.3f}")
    print(f"  J/G0 {J:.5f}, gain over gas only {J/gas_only:.3f}, "
          f"surface share at floor {share:.4f}")
    print(f"  J {J*flux0*1e-4:.3e} 1/(cm2 s), etch rate "
          f"{rates[T]:.3f} nm/s = {60*rates[T]:.1f} nm/min")
T_equal = (E_des - E_mig)/(2*kB*np.log(2*lam_equal/hop))
print(f"equal mid-hole currents: lambda {lam_equal:.2f} nm, T {T_equal:.1f} K")
print(f"desorption-as-loss estimate at 210 K, J/G0 {naive:.3f}")

# ---- sizes of neglected effects at 210 K ----
tau = residence(210.0)
base = local_balance(L, a, s, lam_cold, beta)
reference = base["flux"]


def change(**options):
    altered = local_balance(L, a, s, lam_cold, beta, **options)["flux"]
    return 100*(altered/reference - 1)


coverage = s*tau*flux0*base["top_u"]*(hop*1e-9)**2
path = const.k*T_gas/(np.sqrt(2)*np.pi*(0.3e-9)**2*pressure)
warm = closed_form(L, a, s, diffusion_length(220.0), beta)[0]
ion_rate = 1e14*1e-14         # wall ion flux 1/(cm2 s) times cross-section cm2
h_cold = 2*s*lam_cold**2/a
relax = L**2*(2*s*tau/a)/(8*a/3 + h_cold)
print("neglected effects at 210 K:")
print(f"  highest wall coverage {coverage:.4f} monolayer")
print(f"  gas mean free path / hole diameter {path/(2*a*1e-9):.2e}")
print(f"  edge uptake length 50 nm: flux change {change(edge=50.0):.3f} %")
print(f"  rim fed by a covered top: flux change {change(open_rim=True):.2f} %")
print(f"  wall reaction 1e-4 per tau: flux change {change(loss=1e-4):.2f} %")
print(f"  wall 10 K warmer: flux change {100*(warm/reference - 1):.1f} %")
print(f"  ion-induced / thermal desorption {ion_rate*tau:.2e} "
      "(1e14 ions/(cm2 s), 1e-14 cm2)")
print(f"  upper estimate of layer relaxation time {relax:.3f} s, time to etch one radius "
      f"{a/rates[210.0]:.2f} s")
for gap in (0.20, 0.30):
    value = closed_form(L, a, s, diffusion_length(210.0, gap), beta)[0]
    print(f"  Ed-Em {gap:.2f} eV instead of 0.25 eV: J/G0 {value:.5f}")
for T in (210.0, 300.0):
    print(f"free flight at {T:.0f} K: J/G0 {flight[T]:.5f}, "
          f"formula error {100*flight_error[T]:.2f} %")
print(f"formula error, depth 500 nm at 210 K: {100*shallow_error:.2f} %")
print(f"gas-only error, beta 1, L/a 20 and 100: {100*gas_error[0]:.2f} %, "
      f"{100*gas_error[1]:.2f} %")
print(f"largest closed-form/finite-volume difference {worst_local:.1e}")
print("every check passed")
```

Running it gives:

```
hole radius 50 nm, depth 5000 nm
adsorption probability 0.50, floor reaction probability 0.05
desorption energy 0.40 eV, hop barrier 0.15 eV
hop length 0.30 nm, attempt rate 1.0e+13 1/s
HF pressure 1.0 mTorr at 300 K
flux at mouth 4.534e+17 1/(cm2 s)
SiO2 formula units 2.205e+22 1/cm3, 4 HF each
gas conductance length g 133.3 nm
gas-only floor flux / mouth flux 0.01739
T 210 K: tau 3.977e-04 s, lambda 149.95 nm, h 449.73 nm, l 71.71 nm
  series terms mouth, trunk, exchange, floor: 0.5000, 8.5754, 0.4148, 0.0352; sum 9.525
  J/G0 0.10498, gain over gas only 6.036, surface share at floor 0.9921
  J 4.760e+16 1/(cm2 s), etch rate 5.397 nm/s = 323.8 nm/min
T 240 K: tau 2.510e-05 s, lambda 63.24 nm, h 79.98 nm, l 50.00 nm
  series terms mouth, trunk, exchange, floor: 0.5000, 23.4397, 0.1406, 0.3717; sum 24.452
  J/G0 0.04090, gain over gas only 2.352, surface share at floor 0.9695
  J 1.854e+16 1/(cm2 s), etch rate 2.102 nm/s = 126.1 nm/min
T 270 K: tau 2.926e-06 s, lambda 32.31 nm, h 20.88 nm, l 30.04 nm
  series terms mouth, trunk, exchange, floor: 0.5000, 32.4232, 0.0305, 1.1463; sum 34.100
  J/G0 0.02933, gain over gas only 1.686, surface share at floor 0.9320
  J 1.330e+16 1/(cm2 s), etch rate 1.507 nm/s = 90.4 nm/min
T 300 K: tau 5.245e-07 s, lambda 18.88 nm, h 7.13 nm, l 18.39 nm
  series terms mouth, trunk, exchange, floor: 0.5000, 35.5967, 0.0070, 2.1496; sum 38.253
  J/G0 0.02614, gain over gas only 1.503, surface share at floor 0.8839
  J 1.185e+16 1/(cm2 s), etch rate 1.344 nm/s = 80.6 nm/min
equal mid-hole currents: lambda 81.65 nm, T 230.3 K
desorption-as-loss estimate at 210 K, J/G0 3.049
neglected effects at 210 K:
  highest wall coverage 0.0723 monolayer
  gas mean free path / hole diameter 7.77e+05
  edge uptake length 50 nm: flux change -1.130 %
  rim fed by a covered top: flux change 10.43 %
  wall reaction 1e-4 per tau: flux change -1.70 %
  wall 10 K warmer: flux change -33.4 %
  ion-induced / thermal desorption 3.98e-04 (1e14 ions/(cm2 s), 1e-14 cm2)
  upper estimate of layer relaxation time 0.341 s, time to etch one radius 9.27 s
  Ed-Em 0.20 eV instead of 0.25 eV: J/G0 0.03088
  Ed-Em 0.30 eV instead of 0.25 eV: J/G0 0.56039
free flight at 210 K: J/G0 0.10387, formula error 1.07 %
free flight at 300 K: J/G0 0.02551, formula error 2.49 %
formula error, depth 500 nm at 210 K: 4.92 %
gas-only error, beta 1, L/a 20 and 100: 7.37 %, 2.51 %
largest closed-form/finite-volume difference 1.8e-05
every check passed
```
